# When is a field oxide thick? Trapped charge and the parasitic channel

Positive charge trapped at the boundary between an isolation oxide and p-type silicon can invert the silicon and form a parasitic n-channel. A short estimate of the charge needed keeps the charge in the silicon and drops the charge on the conductor above the oxide. This guide examines that step, which is called the thick-oxide assumption here. At each **Predict** prompt, write down an answer before reading on.

## 1. The model and its conventions

A conducting line runs over a field oxide of thickness $t$ on p-type silicon with acceptor density $N_A$. The boundary is treated as a plane, and $x$ is the depth into the silicon.

- $N_{ot}$ is the net number of positive elementary charges per area. All of them sit at the oxide–silicon boundary, and the rest of the oxide is free of charge.
- $V_G$ is the voltage of the line relative to the silicon bulk.
- $\phi_{ms}$ is the work function of the line minus that of the silicon, divided by $q$, where $q>0$ is the elementary charge.
- $\psi(x)$ is the potential in the silicon, with $\psi=0$ in the bulk and $\psi_s$ at the surface.
- $C_{ox}=\varepsilon_{ox}/t$ is the oxide capacitance per area, and $V_T=k_BT/q$.

The silicon is in thermal equilibrium, its acceptors are fully ionised, and its carriers obey Boltzmann statistics:

$$p=n_i e^{(\phi_F-\psi)/V_T},\qquad n=n_i e^{(\psi-\phi_F)/V_T}.$$

Bulk neutrality, $p_0-n_0=N_A$, fixes the bulk potential $\phi_F$:

$$\phi_F=V_T\,\operatorname{arsinh}\frac{N_A}{2n_i}.$$

The channel is counted as formed when the surface electron density equals the bulk hole density, $n_s=p_0$. This gives $\psi_s=2\phi_F$.

## 2. How much charge must the silicon hold?

Poisson's equation in the silicon reads

$$\varepsilon_s\frac{d^2\psi}{dx^2}=q\,(n-p+N_A).$$

Multiply by $d\psi/dx$ and integrate from the bulk, where the field vanishes, to the surface. With $E_s$ the surface field, counted positive into the silicon,

$$\frac{\varepsilon_sE_s^2}{2}=qV_T\left[(n_s+p_s)-(n_0+p_0)\right]+qN_A\psi_s .$$

The square bracket is the contribution of the mobile carriers. The last term is the contribution of the fixed acceptors.

**Predict.** At $\psi_s=2\phi_F$, does the bracket raise the field, lower it, or do neither?

It does neither. At threshold the two carrier densities have changed places: $n_s=p_0$ and $p_s=n_0$. Their sum at the surface equals their sum in the bulk, and the bracket is zero. What remains is

$$E_s=\sqrt{\frac{4qN_A\phi_F}{\varepsilon_s}} .$$

By Gauss's law the silicon holds a charge $-\varepsilon_sE_s$ per area. Expressed as a number of elementary charges, its magnitude is

$$N_S=\frac{\varepsilon_sE_s}{q}=\sqrt{\frac{4\varepsilon_s\phi_FN_A}{q}} .$$

This expression includes the mobile carriers, so no depletion approximation has been needed. The thick-oxide assumption has not been used yet either.

## 3. Where the assumption enters

The negative charge in the silicon must be balanced by positive charge elsewhere.

**Predict.** Which two places can hold the balancing charge?

The boundary and the line can hold it. With $Q_G$ the charge per area on the line, neutrality of the whole stack requires

$$Q_G+qN_{ot}-qN_S=0 .$$

If $Q_G$ is dropped, the result is $N_{ot}=N_S$. **This is the place where the thick-oxide assumption enters.** It says that the trapped charge alone must balance the silicon.

Thickness helps because it weakens the line's hold on the silicon. The field between the line and the boundary is $Q_G/\varepsilon_{ox}$, and the voltage across the oxide is this field times $t$. The total voltage balance at threshold is therefore

$$V_G-\phi_{ms}=2\phi_F+\frac{Q_G}{C_{ox}} .$$

Define the voltage at which the line carries no charge at threshold:

$$V_0=\phi_{ms}+2\phi_F .$$

Then

$$Q_G=\frac{\varepsilon_{ox}}{t}\,(V_G-V_0).$$

At fixed $V_G$, this charge tends to zero as $t$ grows without bound. If the voltage is instead raised in proportion, so that $(V_G-V_0)/t$ stays fixed, $Q_G$ stays fixed too. The thick-oxide limit is thus a statement about thickness at a fixed line voltage.

## 4. The first correction

**Predict.** The line is made more positive. Does the trapped charge needed for inversion rise or fall?

It falls. A positive line voltage above $V_0$ puts positive charge on the line, and that charge balances part of the silicon's negative charge. Inserting $Q_G$ into the neutrality condition gives

$$N_{ot}=N_S+\Delta N,\qquad \Delta N=-\frac{\varepsilon_{ox}}{qt}\,(V_G-V_0).$$

Written out in full, this is

$$N_{ot}=\sqrt{\frac{4\varepsilon_s\phi_FN_A}{q}}+\frac{C_{ox}}{q}\left(\phi_{ms}+2\phi_F-V_G\right).$$

**Predict.** The correction is of first order in $1/t$. What is the next term?

There is none within this model. Neither $N_S$ nor $V_0$ contains $t$, so the expansion in $1/t$ ends after the first correction.

The size of the correction relative to the thick-oxide value is

$$\frac{|\Delta N|}{N_S}=\frac{t_0}{t},\qquad t_0=\frac{\varepsilon_{ox}\,|V_G-V_0|}{qN_S}.$$

An oxide is thick in the required sense when $t\gg t_0$. The length $t_0$ depends on the voltage and the doping, so a thickness alone cannot settle the question.

## 5. Numbers for the field oxide

Take an oxide of 600 nm at 300 K, with the line at 5 V. The acceptor densities are 10¹⁶ cm$^{-3}$ and 10¹⁷ cm$^{-3}$, the two ends of the range considered.

For silicon, the compiled static dielectric constant is 11.7 (Ioffe Institute) and the compiled band gap is 1.12 eV (Wing 2021). The model also uses an assumed intrinsic density of 10¹⁰ cm$^{-3}$ and an assumed relative permittivity of 3.9 for the oxide.

The line is assumed to be n-type silicon with its Fermi level at the conduction-band edge. The intrinsic level of the substrate is assumed to lie at midgap. These two choices give

$$\phi_{ms}=-\frac{E_g}{2q}-\phi_F,\qquad V_0=\phi_F-\frac{E_g}{2q}.$$

**Predict.** At which end of the doping range is the relative correction larger?

| Quantity | Lower doping | Higher doping |
|---|---|---|
| $N_A$ (cm$^{-3}$) | 10¹⁶ | 10¹⁷ |
| $\phi_F$ (V) | 0.357 | 0.417 |
| $V_0$ (V) | −0.203 | −0.143 |
| Thick-oxide value $N_S$ (cm$^{-2}$) | 3.04 × 10¹¹ | 1.04 × 10¹² |
| Correction $\Delta N$ (cm$^{-2}$) | −1.87 × 10¹¹ | −1.85 × 10¹¹ |
| Corrected $N_{ot}$ (cm$^{-2}$) | 1.17 × 10¹¹ | 8.53 × 10¹¹ |
| $\lvert\Delta N\rvert/N_S$ (percent) | 61.5 | 17.8 |

It is larger at the lower doping. The charge on the line is nearly the same in both columns: its magnitude differs by 1.1 percent. The silicon charge it is compared with is much smaller at the lower doping.

At the lower doping the correction removes more than half of the thick-oxide value. That value overstates the tolerable trapped charge by a factor of 2.60. At the higher doping the correction is less than a fifth.

## 6. What happens to the square-root law?

The factor $\sqrt{N_A}$ in $N_S$ suggests that the required charge grows nearly as the square root of the doping. The slow growth of $\phi_F$ adds a little. Differentiating $N_S$ gives the local exponent

$$\frac{d\ln N_S}{d\ln N_A}=\frac12+\frac{V_T}{2\phi_F}\tanh\frac{\phi_F}{V_T}.$$

At the lower doping this equals 0.536, and at the higher doping 0.531.

**Predict.** Does the corrected $N_{ot}$ rise more slowly or more steeply with doping than $N_S$?

It rises more steeply. The line supplies almost the same charge at both ends, and subtracting nearly equal amounts from a small and a large number increases their ratio.

Between the two dopings, $N_S$ grows by a factor of 3.42, which corresponds to an average exponent of 0.533. The corrected $N_{ot}$ grows by a factor of 7.29, with an average exponent of 0.863. At this line voltage, the near-square-root law therefore describes the silicon charge but not the trapped charge needed.

## 7. The same result as a voltage margin

Set $N_{ot}=0$ in the full result and solve for the line voltage. This gives the threshold of the clean oxide:

$$V_{c}=V_0+\frac{qN_S}{C_{ox}} .$$

Subtracting $V_G$ and multiplying by $C_{ox}/q$ gives

$$N_{ot}=\frac{C_{ox}}{q}\,(V_c-V_G).$$

The tolerable trapped charge is the capacitance times the voltage margin still left. For the present oxide, $V_c$ is 8.26 V at the lower doping and 28.8 V at the higher doping. A line at 5 V uses a larger share of the first margin than of the second.

**Predict.** What changes if the line is grounded?

The relative correction drops to 2.4 percent at the lower doping and 0.50 percent at the higher doping. Its sign stays negative because $V_0$ is negative in both columns: even at zero voltage, the line carries some positive charge at threshold.

At $V_G=V_0$ the line carries no charge at threshold, and $N_{ot}=N_S$ for every thickness. Dropping $Q_G$ therefore needs either a sufficiently thick oxide or a line voltage sufficiently close to $V_0$.

## 8. Check yourself

**Problem 1.** How thick must the oxide be, with the line at 5 V, for the correction to equal one tenth of $N_S$?

*Answer.* The condition $t_0/t=1/10$ gives $t=10\,t_0$. This is 3.69 µm at the lower doping and 1.07 µm at the higher doping. Both exceed the 600 nm of the present oxide.

**Problem 2.** The oxide is thinned to 300 nm at the lower doping, with the line still at 5 V. How much positive trapped charge is needed to form the channel?

*Answer.* None is needed. The length $t_0$ is 369 nm, which is greater than the new thickness. The formula gives $N_{ot}=$ −6.99 × 10¹⁰ cm$^{-2}$. The negative sign means that a net negative sheet charge would be required to bring the surface back to threshold.

**Problem 3.** At the higher doping and the original thickness, which positive line voltage makes the correction one tenth of $N_S$?

*Answer.* Setting $C_{ox}(V_G-V_0)/q=N_S/10$ gives

$$V_G=V_0+\frac{qN_S}{10\,C_{ox}} ,$$

which is 2.75 V.

## 9. The step to remember

The silicon charge at threshold fixes $N_S$. The thick-oxide assumption assigns all of the balancing charge to the boundary. Restoring the line's share gives the correction $-C_{ox}(V_G-V_0)/q$. Before dropping it, compare $t$ with $t_0$ at the line voltage and doping in question.